# Does a weaker 1107 cm⁻¹ band prove oxygen precipitation in silicon?

**Question**

I measured the infrared absorption of a silicon wafer, 700 µm thick, before and after a long anneal at 1523 K in an oxygen-free gas. The interstitial-oxygen band at 1107 cm⁻¹ became 20 % weaker. I took this to mean that 20 % of the oxygen had precipitated as SiO₂. A colleague says that the measurement doesn't show this. Could the same fall occur with no precipitates at all? If so, what would the oxygen profile look like, and how could I tell the two cases apart?

**Answer**

Yes, it could. The band tells you how much interstitial oxygen the beam passed through. It does not tell you where the missing oxygen was, or whether it left the wafer or stayed inside in another form.

**What the spectrometer measures**

Let $C(z)$ be the interstitial-oxygen content at depth $z$ in a wafer of thickness $L$. Assume that each interstitial atom absorbs equally at every depth, with cross-section $\sigma(\nu)$ at wavenumber $\nu$. The local absorption coefficient is $\sigma(\nu)C(z)$, so the optical depth is

$$
A(\nu)=\int_0^L\sigma(\nu)C(z)\,dz=\sigma(\nu)L\bar C,\qquad
\bar C=\frac1L\int_0^L C(z)\,dz .
$$

Two profiles with the same mean $\bar C$ therefore give the same optical depth across the whole band, and the band shape carries no depth information.

Reflections inside the wafer do not change this. Let $R$ be the reflectance of a face. Light that crosses once and leaves has intensity $(1-R)^2e^{-A}$. Each further round trip multiplies it by $R^2e^{-2A}$. Averaged over interference fringes, the intensities add as a geometric series:

$$
T=(1-R)^2e^{-A}\sum_{m=0}^{\infty}\left(R^2e^{-2A}\right)^m
=\frac{(1-R)^2e^{-A}}{1-R^2e^{-2A}} .
$$

This again depends on the profile through $A$ alone.

**A profile with no precipitates**

Start with uniform content $C_0$ and hold both faces at zero oxygen. Let the diffusivity $D$ be independent of content, and ignore the wafer's edge. Then

$$
\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial z^2}.
$$

No $\hbar$, electron mass or electron charge enters, so the algebra reads the same in atomic units.

Near one face, try $C=C_0F(u)$ with $u=z/(2\sqrt{Dt})$. Since $\partial u/\partial t=-u/(2t)$ and $\partial u/\partial z=1/(2\sqrt{Dt})$,

$$
-\frac{u}{2t}F'=\frac{D}{4Dt}F''
\quad\Longrightarrow\quad F''=-2uF'
\quad\Longrightarrow\quad F'=Be^{-u^2}.
$$

The conditions $F(0)=0$ and $F(\infty)=1$ give $B=2/\sqrt\pi$, because $\int_0^\infty e^{-u^2}du=\sqrt\pi/2$. Hence $F=\operatorname{erf}(u)$, and the missing fraction is $\operatorname{erfc}(u)=1-\operatorname{erf}(u)$.

The equation is linear, so the deficits from the two faces can be subtracted together:

$$
\frac{C(z,t)}{C_0}=1-\operatorname{erfc}\frac{z}{2\sqrt{Dt}}
-\operatorname{erfc}\frac{L-z}{2\sqrt{Dt}} .
$$

At each face this leaves an error of $-\operatorname{erfc}[L/(2\sqrt{Dt})]$, the tail of the opposite front. It is negligible while the fronts do not overlap.

To find the total loss, write erfc as an integral and exchange the order of integration:

$$
\int_0^\infty\operatorname{erfc}(u)\,du
=\frac{2}{\sqrt\pi}\int_0^\infty dv\,e^{-v^2}\int_0^v du
=\frac{2}{\sqrt\pi}\int_0^\infty v e^{-v^2}dv=\frac1{\sqrt\pi}.
$$

Since $dz=2\sqrt{Dt}\,du$, each face removes $2C_0\sqrt{Dt/\pi}$ per unit area. Two faces, divided by the original amount $C_0L$, give the fractional loss

$$
f=\frac4L\sqrt{\frac{Dt}{\pi}},\qquad\text{so}\qquad
Dt=\frac{\pi f^2L^2}{16}.
$$

**Numbers for your wafer**

Take $C_0=6.0\times10^{17}$ cm⁻³ and $D=0.13\,e^{-2.53\,\mathrm{eV}/k_BT}$ cm²/s, both rough typical values. At 1523 K, $D=5.52\times10^{-10}$ cm²/s. For $f=0.20$,

$$
Dt=\frac{\pi(0.20)^2(0.070\ \mathrm{cm})^2}{16}=3.85\times10^{-5}\ \mathrm{cm^2},
$$

$$
t=\frac{3.85\times10^{-5}}{5.52\times10^{-10}}\ \mathrm{s}\approx19\ \mathrm{h}.
$$

The diffusion length $\sqrt{Dt}$ is 62 µm, or $6.2\times10^5$ Å. The profile is:

| Depth (µm) | $C/C_0$ |
|---|---|
| 0 | 0 |
| 25 | 0.22 |
| 50 | 0.43 |
| 100 | 0.75 |
| 200 | 0.98 |
| 350 | 1.00 |

The middle of the wafer has lost almost nothing, yet the mean has fallen to $4.8\times10^{17}$ cm⁻³. A finite-difference solution on a 1 µm grid, run to the same $Dt$, gives a loss of 20.000 % and differs from this profile by at most $3.5\times10^{-6}C_0$.

Now imagine a rival wafer with $0.8C_0$ interstitial oxygen at every depth and the other $0.2C_0=1.2\times10^{17}$ cm⁻³ in precipitates. I computed both transmittances at the band peak from coherent multilayer optics, averaged over one fringe. The inputs were a refractive index of 3.42 and a rough calibration of $3.1\times10^{17}$ cm⁻² for content divided by peak absorption; silicon's own lattice absorption and the precipitates' absorption and scattering were left out. The transmittance rises from 0.4597 before the anneal to 0.4743 in both cases. The two final values differ by less than $10^{-7}$: the output shows $3\times10^{-8}$ for 1 µm layers, a figure that settles near $6\times10^{-8}$ for layers of 0.1 µm and thinner. This equality holds only with the precipitates' own absorption left out, and that term need not be small. A rough single-oscillator estimate for small amorphous SiO₂ spheres holding this much oxygen gives 0.06–0.13 cm⁻¹ at 1107 cm⁻¹, about 15–35 % of the 0.39 cm⁻¹ of interstitial absorption lost, while thin platelets would absorb near 1230 cm⁻¹. In a real precipitated wafer the fall at 1107 cm⁻¹ can therefore understate the interstitial loss, and extra broad absorption in this region is itself a sign of precipitates.

**Could precipitates have formed anyway?**

Not by growth of equilibrium SiO₂ during this hot anneal, if the solubility estimate holds. At an interior maximum of $C$ the second derivative is not positive, so diffusion cannot raise that maximum. With the faces at zero, $C\le C_0$ throughout. A rough solubility law, $9.0\times10^{22}e^{-1.52\,\mathrm{eV}/k_BT}$ cm⁻³, gives $8.4\times10^{17}$ cm⁻³ at 1523 K, which is 1.4 times $C_0$. On this estimate no depth is supersaturated, but the margin is small: raising the solution energy by 0.05 eV at fixed prefactor would lower the solubility to $0.96C_0$, and the middle of the wafer would be slightly supersaturated.

If the estimate holds, the rival wafer needs a different, cooler history. At 1323 K the same law gives $1.5\times10^{17}$ cm⁻³, well below its remaining $4.8\times10^{17}$ cm⁻³, so precipitation is thermodynamically possible there.

Your wafer does become supersaturated while cooling, below about 1480 K. To size this, consider a small sphere of radius $R$ growing in a nearly steady diffusion field. The field is $C(r)=C_0-(C_0-C_{\rm sol})R/r$, with slope $(C_0-C_{\rm sol})/R$ at the sphere. If $C_p$ is the oxygen density in SiO₂, conservation gives

$$
C_p\frac{dR}{dt}=D\frac{C_0-C_{\rm sol}}{R}
\quad\Longrightarrow\quad
R^2=\frac{2}{C_p}\int D(C_0-C_{\rm sol})\,dt ,
$$

starting from negligible radius. This neglects the interface energy, which raises the solubility beside a small precipitate and so slows its growth. With $C_p=4.4\times10^{22}$ cm⁻³ and cooling at 10 K/min to 800 K, this gives $R=11$ nm, an upper estimate for a precipitate that starts from negligible radius. An assumed $10^9$ nuclei per cm³ would then hold about 0.04 % of $C_0$. While it stays small, this amount is proportional to the assumed number of nuclei. Further out-diffusion on cooling adds about 0.06 % of $C_0$. At this nucleus density neither matters beside 20 %, but with several $10^{11}$ nuclei per cm³ or more, precipitation on cooling could become comparable with the observed fall.

**The gas and the surface matter**

If the faces are held at $C_s$ instead of zero, the difference $C-C_s$ obeys the same equation with initial value $C_0-C_s$. The loss becomes

$$
f_s=\left(1-\frac{C_s}{C_0}\right)f .
$$

For $C_s=0.1C_0$, the same anneal gives 18 %. If an oxide holds the faces at the solubility, then $C_s=1.4C_0$ and $f_s$ is negative: oxygen enters, and the band grows by 8 %. The out-diffusion explanation thus requires a surface that really removes oxygen.

**When out-diffusion cannot explain the fall**

The thermal history sets a limit. Let $s=\int D\,dt$, which also covers anneals with several temperatures. Compare the slab with a half-space that has the same initial content and a face at zero. The slab's second face can only lower its content, as can precipitates that take up oxygen. The slab content therefore never exceeds the half-space content. Both vanish at the shared face, so the slab has the smaller or equal slope there, and hence the smaller or equal outflow.

The half-space slope is $C_0/\sqrt{\pi s}$. Integrating it over $s$ gives $2C_0\sqrt{s/\pi}$ per face, so

$$
f_{\rm out}\le\frac4L\sqrt{\frac{1}{\pi}\int D\,dt}.
$$

This holds for a uniform start, faces at zero and precipitates that release no oxygen at any depth. Precipitates dissolving near a face could raise the outflow above this limit, even if others inside the wafer took up as much oxygen. When the fronts overlap, the inequality becomes visible: at $Dt/L^2=0.20$ the numerical loss is 88.7 %, while the right-hand side is 100.9 %. Internal capture also reduces the outflow. For your anneal, adding a first-order sink of rate $k$ with $kt=0.5$ lowers it from 20 % to 17.1 % of $C_0$.

Apply the limit to a two-step precipitation anneal of 4 h at 1023 K and 16 h at 1323 K. The integrated diffusivity is $1.73\times10^{-6}$ cm², so

$$
f_{\rm out}\le\frac{4}{0.070}\sqrt{\frac{1.73\times10^{-6}}{\pi}}\approx4.2\ \%.
$$

If the band fell by 20 % after that treatment, then with this diffusivity at least about 16 % of $C_0$ would have left interstitial sites while staying in the wafer. Lowering the diffusion energy by 0.10 eV at fixed prefactor would raise the limit to 6.6 % and reduce this internal part to about 13 %. To raise the limit to 20 %, the integrated diffusivity would have to be $(20/4.23)^2\approx22$ times larger. Precipitation is then the natural explanation, although other oxygen complexes must still be excluded.

**How to tell the cases apart**

Remove a depth $d$ from each face and measure again, allowing for the smaller thickness. With $x=d/(2\sqrt{Dt})$, integration by parts gives the remaining deficit of one front:

$$
\int_x^\infty\operatorname{erfc}(u)\,du
=\Big[u\operatorname{erfc}(u)\Big]_x^\infty+\frac2{\sqrt\pi}\int_x^\infty ue^{-u^2}du
=\frac{e^{-x^2}}{\sqrt\pi}-x\operatorname{erfc}(x).
$$

Call this $I(x)$. Neglecting each front's tail at the far face, the remaining fractional loss is

$$
f_d=\frac{4\sqrt{Dt}\,I(x)}{L-2d}.
$$

For $d=100$ µm, $x=100/124=0.81$ and $I\approx0.090$. Thus $f_d\approx4(62)(0.090)/500\approx4.5$ %. In the out-diffused wafer most of the apparent loss disappears with the surface layers. In the ideal uniform rival it stays at 20 %. A measurement of total oxygen, in all its forms, also separates them: out-diffusion lowers the total, whereas precipitation keeps it.

**How close is this to a real wafer?**

The thickness and oxygen content are roughly those of a crucible-grown (Czochralski) wafer. A 20 % loss by out-diffusion alone is a demanding case, since it needs about nineteen hours at 1523 K. The time is also sensitive to $D$: raising the diffusion energy by 0.10 eV at fixed prefactor multiplies it by 2.1, to between 41 and 42 h. The result also rests on a clean, oxygen-free surface, and the 18 % loss and 8 % gain above show how far that can move the result. A real precipitated wafer also has some near-surface depletion, so its loss after polishing need not stay at 20 %.

For your measurement, then, compare the anneal's $\int D\,dt$ with the observed fall first, and polish or measure total oxygen if out-diffusion could account for it. The full set of values is in the numerical output below.

## Numbers as computed

```
Wafer thickness: 700 micrometre
Initial interstitial oxygen: 6.00e+17 cm^-3
Target mean loss: 20.0 %
Anneal temperature: 1523 K
Diffusivity prefactor: 0.13 cm^2/s
Diffusion energy: 2.53 eV
Solubility prefactor: 9.0e+22 cm^-3
Solution energy: 1.52 eV
Thermal energy at anneal: 0.1312 eV
Diffusivity at anneal: 5.519e-10 cm^2/s
Solubility at anneal: 8.402e+17 cm^-3
Required D*t: 3.848e-05 cm^2
Diffusion length sqrt(D*t): 62.04 micrometre = 6.204e+05 angstrom
Required anneal time: 19.37 h
C/C0 at depth 0 micrometre: -0.0000
C/C0 at depth 25 micrometre: 0.2243
C/C0 at depth 50 micrometre: 0.4313
C/C0 at depth 100 micrometre: 0.7456
C/C0 at depth 200 micrometre: 0.9774
C/C0 at depth 350 micrometre: 0.9999
Final mean oxygen in either wafer: 4.80e+17 cm^-3
Precipitated oxygen in rival wafer: 1.20e+17 cm^-3
Finite-difference mean loss: 20.000 %
Largest C/C0 profile difference: 3.5e-06
Long-time check, D*t/L^2: 0.20
Long-time loss, numerical: 88.7 %
Long-time upper expression: 100.9 %
Outflow with internal sink: 17.11 % of C0
Optical calibration: 3.10e+17 cm^-2
Refractive index: 3.42; face reflectance: 0.2998
Initial peak absorption: 1.935 cm^-1
Final mean peak absorption: 1.548 cm^-1
Transmittance, initial: 0.45970
Transmittance, out-diffused: 0.47427
Transmittance, uniform precipitation: 0.47427
Out-diffused minus uniform transmittance: 3.0e-08
Layer removed from each face: 100 micrometre
Remaining loss after polishing, out-diffused: 4.45 %
Loss with surface at 0.1 C0: 18.00 %
Band change with oxidised surface: +8.01 %
Two-step anneal, step 1: 1023 K for 4 h
Two-step anneal, step 2: 1323 K for 16 h
Solubility in second step: 1.46e+17 cm^-3
Two-step integrated D*t: 1.725e-06 cm^2
Two-step out-diffusion upper limit: 4.23 %
Minimum internal part of a 20 % fall: 15.77 % of C0
Cooling rate: 10 K/min
Extra out-diffusion on cooling: 0.062 % of C0
Temperature where solubility equals C0: 1480 K
Assumed nuclei on cooling: 1.0e+09 cm^-3
Oxygen density in SiO2: 4.41e+22 cm^-3
Precipitate radius after cooling: 11.1 nm
Oxygen precipitated on cooling: 0.043 % of C0
Moving-boundary / quasi-steady R^2: 1.0046
Time factor for +0.10 eV diffusion energy: 2.14
```
